# Richardson constant of 4H-SiC along c from three anisotropic valleys

**Question.** The conduction-band minima of 4H-SiC lie at the M points of the Brillouin zone. There are six such points on the zone boundary, but opposite ones differ by a reciprocal lattice vector, so there are three distinct valleys. Take each as a parabolic ellipsoid with masses, in units of the free-electron mass $m_0$,

- $m_1=0.57$ along Γ–M, in the basal plane,
- $m_2=0.28$ along M–K, in the basal plane,
- $m_3=0.33$ along the c axis.

A planar metal contact has its crest an energy $\phi_B$ above the metal Fermi level. Assume that transverse crystal momentum is conserved between bulk and crest, that the crest passes every outgoing electron above it and none below, and that a Maxwell–Boltzmann tail describes the electrons. Write $k_B$ for Boltzmann's constant, $q>0$ for the elementary charge, and $A_0=4\pi q m_0k_B^2/h^3=120.17$ A cm⁻² K⁻².

## (a) One valley

*Find the equilibrium current density emitted along c by one valley. Which masses enter?*

**Answer.** Let $\varepsilon$ be the energy above the crest and $\mathbf k$ the wavevector from the valley minimum:

$$\varepsilon=\frac{\hbar^2}{2m_0}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}+\frac{k_z^2}{m_3}\right),\qquad f=e^{-(\phi_B+\varepsilon)/k_BT}.$$

With two spin states, the outgoing current is

$$J_1=\frac{2q}{(2\pi)^3}\int d^2k_t\int_0^\infty dk_z\,v_z f,\qquad v_z=\frac1\hbar\frac{\partial\varepsilon}{\partial k_z}.$$

At fixed transverse wavevector $\mathbf k_t$, $v_z\,dk_z=d\varepsilon/\hbar$. The energy starts at its transverse part $\varepsilon_t$, so

$$\int_0^\infty dk_z\,v_z e^{-\varepsilon/k_BT}=\frac1\hbar\int_{\varepsilon_t}^\infty d\varepsilon\,e^{-\varepsilon/k_BT}=\frac{k_BT}{\hbar}e^{-\varepsilon_t/k_BT}.$$

The mass $m_3$ has gone: at a given energy above $\varepsilon_t$, an electron with a larger mass along c is slower, but its states are proportionally denser in energy. The remaining integral is a product of two Gaussians,

$$\int d^2k_t\,e^{-\varepsilon_t/k_BT}=\frac{2\pi m_0k_BT}{\hbar^2}\sqrt{m_1m_2}.$$

Collecting factors and using $\hbar=h/2\pi$,

$$J_1=\frac{q m_0k_B^2T^2}{2\pi^2\hbar^3}\sqrt{m_1m_2}\,e^{-\phi_B/k_BT}=A_0\sqrt{m_1m_2}\,T^2e^{-\phi_B/k_BT}.$$

Counting in the bulk gives the same result. If the band edge rises by $q\psi$ towards the contact, an electron needs a *normal* energy above $q\psi$, because its transverse energy is conserved. The energy integral then starts at $\varepsilon_t+q\psi$. The extra factor $e^{-q\psi/k_BT}$ combines with the bulk distance from Fermi level to band edge to restore $e^{-\phi_B/k_BT}$.

## (b) Three valleys

*Sum the valleys and evaluate the Richardson constant $A^*$.*

**Answer.** The valleys are rotated by 60° steps about c. Rotation changes the orientation of the transverse ellipse but not the product of its principal masses, so each valley contributes equally:

$$A^*=3A_0\sqrt{m_1m_2}.$$

Here $\sqrt{0.57\times0.28}=0.3995$. One valley gives $120.17\times0.3995=48.01$ A cm⁻² K⁻², and three give

$$A^*=144\ \mathrm{A\,cm^{-2}\,K^{-2}}.$$

Direct numerical quadrature of the three momentum-space fluxes gives 144.03 in the same unit. The constant exceeds $A_0$ although both in-plane masses are below one, because three valleys emit in parallel. The third digit is only as good as the masses: another commonly quoted pair, $m_1=0.58$ and $m_2=0.31$, gives 153, which shifts an inferred barrier by 1.5 meV at 300 K.

## (c) Other surface normals

*Generalize to a unit normal $\mathbf n$. Evaluate a 4° off-cut towards ⟨11-20⟩ and a surface whose normal is ⟨11-20⟩.*

**Answer.** Let $W$ be the inverse-mass matrix, $W_{nn}=\mathbf n^{T}W\mathbf n$ its normal element, $W_{tt}$ its transverse block and $\mathbf w$ the column coupling the two. At fixed $\mathbf k_t$, outgoing states begin where $v_n=0$, that is at $k_n=-\mathbf w\cdot\mathbf k_t/W_{nn}$. Substitution gives the lowest energy

$$\varepsilon_t=\frac{\hbar^2}{2m_0}\mathbf k_t^{T}S\,\mathbf k_t,\qquad S=W_{tt}-\frac{\mathbf w\mathbf w^{T}}{W_{nn}}.$$

Block elimination gives $\det W=W_{nn}\det S$. The Gaussian integral therefore replaces $\sqrt{m_1m_2}$ by $1/\sqrt{\det S}=\sqrt{W_{nn}/\det W}$. In the valley's own axes, $W_{nn}=\sum_i n_i^2/m_i$ and $\det W=1/(m_1m_2m_3)$, hence

$$A^*(\mathbf n)=A_0\sum_{\rm valleys}\sqrt{n_1^2m_2m_3+n_2^2m_3m_1+n_3^2m_1m_2}.$$

The direction ⟨11-20⟩ lies 30° from two of the Γ–M lines and 90° from the third. For a normal along it, two valleys have $n_1^2=3/4$, $n_2^2=1/4$, and the third has $n_2^2=1$:

$$A^*=120.17\,(2\times0.3411+0.4337)=134\ \mathrm{A\,cm^{-2}\,K^{-2}}.$$

For the off-cut wafer, $n_3=\cos4^\circ$ and the in-plane part has length $\sin4^\circ$. The sum changes by only −0.03% relative to the c-axis value, since the correction starts at order $\sin^24^\circ$. The c-axis constant thus serves for such a wafer, within this smooth-surface model.

## (d) Density-of-states masses

*Show that $qN_cv_R=A^*T^2$, where $N_c$ is the effective density of states and $v_R$ the one-way emission velocity. What barrier error follows if a density-of-states mass is used in $A^*$ instead?*

**Answer.** With $m_d=(m_1m_2m_3)^{1/3}=0.375$,

$$N_c=6\left(\frac{2\pi m_dm_0k_BT}{h^2}\right)^{3/2}.$$

The one-way flux per electron is a Maxwellian average over positive velocities, normalized by all velocities. Its numerator is $k_BT/(m_3m_0)$ and its denominator $\sqrt{2\pi k_BT/(m_3m_0)}$, so

$$v_R=\sqrt{\frac{k_BT}{2\pi m_3m_0}}.$$

In the product, $\sqrt{m_3}$ cancels:

$$qN_cv_R=\frac{6q(2\pi m_0)(k_BT)^2}{h^3}\sqrt{m_1m_2}=3A_0\sqrt{m_1m_2}\,T^2.$$

At 300 K, $N_c=1.73\times10^{19}$ cm⁻³ and $v_R=4.68\times10^6$ cm/s.

Using $3m_d$ gives 135 A cm⁻² K⁻²; using the total density-of-states mass $3^{2/3}m_d$ gives 93.7. These masses count states in a volume, whereas emission depends on the transverse area. For a given equilibrium emission current density $J_s$ at temperature $T$, the inferred barrier is $k_BT\ln(A^*T^2/J_s)$. The two substitutions lower it by 1.6 and 11 meV at 300 K. The barrier is insensitive to $A^*$; conversely, an experimental $A^*$ is very sensitive to barrier errors.

## (e) A diode

*A model contact has $\phi_B=1.6$ eV, doping $N=10^{16}$ cm⁻³ and full donor ionization. Find the saturation current density and the junction voltage at 1 A/cm², at 300 K and 450 K, holding $\phi_B$ fixed.*

**Answer.** At zero bias the metal returns a current equal to the emitted one, $J_s=A^*T^2e^{-\phi_B/k_BT}$. Forward bias $V$ raises the semiconductor's quasi-Fermi level by $qV$ and leaves the return current unchanged at fixed crest height, so

$$J=J_s(e^{qV/k_BT}-1),\qquad V=\frac{k_BT}{q}\ln\left(1+\frac J{J_s}\right).$$

At 300 K, $k_BT=0.02585$ eV and

$$J_s=144.03\times300^2\,e^{-1.6/0.025852}=1.7\times10^{-20}\ \mathrm{A/cm^2}.$$

This gives $V=1.18$ V. At 450 K, $J_s=3.5\times10^{-11}$ A/cm² and $V=0.93$ V.

## (f) Neglected effects

*Size the main corrections at 1 A/cm² and 300 K. Use rough values: relative permittivity 10, c-axis mobility $\mu=900$ cm²/Vs and a 10 µm drift layer. Say where the estimates fail.*

**Answer.** The bulk Fermi level lies $k_BT\ln(N_c/N)=0.193$ eV below the band edge. The band bending is therefore $\psi=1.600-0.193-1.177\approx0.23$ V, with $\psi$ now at the operating bias. Full depletion gives width $w=\sqrt{2\epsilon\psi/(qN)}=160$ nm and interface field $F=2\psi/w=0.029$ MV/cm, where $\epsilon$ is the permittivity. This is about 1% of a rough breakdown field of 2.5 MV/cm. Since $q\psi$ is only about $9k_BT$, the electron tail at the depletion edge lowers the field by 6%, to 0.027 MV/cm; this changes the image lowering below by less than 1 meV.

**Image force.** Near the metal, $U=-q^2/(16\pi\epsilon x)-qFx$. Setting $U'=0$ gives the crest distance $x_c=\sqrt{q/(16\pi\epsilon F)}=3.5$ nm. The lowering is $2qFx_c=q\sqrt{qF/(4\pi\epsilon)}=20$ meV. If 1.6 eV is the barrier *before* lowering, the current at fixed voltage rises by a factor 2.2. If it is the actual crest height at this bias, the effect is already included. These numbers use the static permittivity. A thermal electron crosses the distance $x_c$ in roughly 20 fs, comparable with a lattice-vibration period, so the lattice may not respond fully. With a rough high-frequency relative permittivity of 6.5 in the image term, the lowering would be 25 meV and the factor 2.7.

**Transmission at the crest.** Since $U''(x_c)=-2qF/x_c$, the parabolic crest has $\omega=\sqrt{2qF/(x_cm_3m_0)}$ and $\hbar\omega=19$ meV. Its transmission is $1/(1+e^{-2\pi\varepsilon_n/\hbar\omega})$, with $\varepsilon_n$ the normal energy relative to the crest. Put $y=\varepsilon_n/k_BT$, $a=\hbar\omega/(2\pi k_BT)=0.12$ and $u=e^{-y/a}$:

$$\int_{-\infty}^{\infty}\frac{e^{-y}dy}{1+e^{-y/a}}=a\int_0^\infty\frac{u^{a-1}}{1+u}du=\frac{\pi a}{\sin\pi a}=1.02.$$

For an ideal parabolic crest, tunnelling and reflection together would add 2%. Here $m_3$ does enter. This is not a reliable size for the image barrier, however. The parabola's natural length $\sqrt{\hbar/(m_3m_0\omega)}\approx3.5$ nm is as large as $x_c$, so the electron wave also feels the steep fall towards the metal. Reflection there outweighs tunnelling in simple one-dimensional models. Cutting the image potential off at depths of 0.1 to 1.6 eV, with unchanged mass, multiplies the current by about 0.9 to 0.5; an abrupt step to a free-electron metal 1.6 to 12 eV deep gives about 0.65 to 0.3. The actual amount depends on the metal and on the potential at the interface. The parabolic integral also diverges at $a=1$; since $a\propto F^{3/4}$, that occurs near 0.5 MV/cm, which rules the formula out at high reverse bias as well.

**Supply to the crest.** Let $E_c(x)$ be the band edge relative to the crest, with image rounding omitted, and $D=\mu k_BT/q$. The electron flux towards the metal is

$$\Gamma=D\left(n'+\frac{nE_c'}{k_BT}\right)=De^{-E_c/k_BT}\frac{d}{dx}\left(ne^{E_c/k_BT}\right).$$

Integration across the depletion layer gives $\Gamma=v_D(n_q-n_0)$. Here $n_0$ is the crest density, $n_q$ its value in equilibrium with the bulk, and $v_D=D/\int_0^w e^{E_c/k_BT}dx=2.4\times10^7$ cm/s by quadrature. With the return flux negligible, $\Gamma=v_Rn_0$, and the current is multiplied by $1/(1+v_R/v_D)=0.84$.

This factor indicates only a size. A scattering length is $D/\sqrt{k_BT/(m_3m_0)}\approx20$ nm, whereas the band falls by $k_BT$ in $k_BT/(qF)\approx9$ nm. Local drift–diffusion is therefore not justified near the crest. Classical trajectories with a constant scattering time of the same mobility give about 0.75 for elastic scattering and 0.91 for fully thermalizing scattering.

**Band structure and statistics.** A second band at a rough 0.12 eV, with equal in-plane masses, adds $e^{-0.12\,{\rm eV}/k_BT}$: 1.0% at 300 K and 4.5% at 450 K. For nonparabolicity $\varepsilon(1+\alpha\varepsilon)$ equal to the parabolic energy, the transverse area below $\varepsilon$ scales as $\varepsilon+\alpha\varepsilon^2$. Averaging with $e^{-\varepsilon/k_BT}$ gives a factor $1+2\alpha k_BT$, or +1.6% for a rough $\alpha=0.3$ eV⁻¹. Fermi statistics reduce emission by $z/4$ to first order in $z=e^{-(\phi_B-qV)/k_BT}$, about $2\times10^{-8}$ of the current. The drift-layer drop, $J\times10\,\mu\mathrm m/(qN\mu)$, is 0.7 mV.

**Comparison with real contacts.** The barrier, doping and layer thickness are in the range of practical SiC Schottky diodes, but a real interface need not be uniform or fully transmitting. Suppose independent parallel patches have a Gaussian barrier distribution with mean $\bar\phi$ and standard deviation $\sigma$. Averaging $e^{-\phi/k_BT}$ gives, for the saturation current density,

$$\ln\frac{J_s}{T^2}=\ln A^*-\bar\phi\beta+\frac{\sigma^2\beta^2}{2},\qquad \beta=\frac1{k_BT}.$$

The tangent to this curve, extrapolated to $\beta=0$, gives an apparent constant $A^*e^{-\sigma^2\beta^2/2}$. For an illustrative $\sigma\approx52$ meV, equal to $2k_BT$ at 300 K, the tangent at 300 K gives $144e^{-2}\approx19$ A cm⁻² K⁻². A straight-line fit over 300–450 K gives about 37 instead. A low fitted constant therefore need not contradict the valley sum. Imperfect transmission, including any mismatch between M-valley momenta and available metal states, would be a further reduction that this model does not determine.

Numbers in the example were calculated in double precision.
